# A flux-conserving half-integer grid for the radial nanowire equation: a program that tests the result

```python
"""
Result under test: the flux-conserving radial scheme on nodes r_j=(j-1/2)h,
with h=R/(N+1/2), converges as h^2 to the hard-wall wire levels
E = hbar^2 a^2/(2 m R^2), a = zero of the Bessel function J_l.
For l=0 the relative error is -(a^2+1)(h/R)^2/12 to leading order.
Symbols: R wire radius, N number of interior nodes, h spacing, l angular
number, m cross-section mass. Scaled units: length R, energy
E0 = hbar^2/(2 m R^2), so that the exact scaled level is a^2.
Silicon parameters are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import jn_zeros, jv, jvp, kv, kve, iv, ive


def solve_radial(n, h, l=0, count=1, inv_mass=None, potential=0.0):
    """Scaled levels and wave functions; inv_mass is given on the n+1 faces.
    The centrifugal term assumes unit mass (mass steps are used for l=0)."""
    r = (np.arange(n) + 0.5) * h
    weight = np.arange(n + 1) * h
    if inv_mass is not None:
        weight = weight * inv_mass
    diag = (weight[:-1] + weight[1:]) / (r * h**2) + l**2 / r**2 + potential
    off = -weight[1:-1] / (h**2 * np.sqrt(r[:-1] * r[1:]))
    levels, u = eigh_tridiagonal(diag, off, select='i',
                                 select_range=(0, count - 1))
    return levels, u / np.sqrt(r * h)[:, None], r


def spacing(n):
    return 1.0 / (n + 0.5)


def level(n, l=0, index=1):
    return solve_radial(n, spacing(n), l, index)[0][index - 1]


def order(err1, err2, h1, h2):
    return np.log(abs(err1 / err2)) / np.log(h1 / h2)


# ---- local truncation error, symbolically, on powers of r
rs, hs = sp.symbols('r h', positive=True)
for p in range(1, 7):
    f = rs**p
    disc = sp.expand(((rs + hs/2) * ((rs + hs)**p - f)
                      - (rs - hs/2) * (f - (rs - hs)**p)) / (rs * hs**2))
    lap = sp.diff(rs * sp.diff(f, rs), rs) / rs
    lead = sp.diff(rs * sp.diff(f, rs, 2), rs, 2) / (12 * rs)
    assert sp.simplify(disc.coeff(hs, 0) - lap) == 0
    assert sp.simplify(disc.coeff(hs, 2) - lead) == 0

# ---- two-node case solved by hand
two_node = 6.25 * (2 - 2 / np.sqrt(3))
assert abs(level(2) - two_node) < 1e-12


# ---- error coefficient c in E_h/E = 1 - c (h/R)^2
def error_coefficient(l, a):
    top = quad(lambda x: jv(l, x) * (x * jvp(l, x, 4) + 2 * jvp(l, x, 3)),
               0, a)[0]
    return a**2 / 12 * top / quad(lambda x: x * jv(l, x)**2, 0, a)[0]


states = [(0, 1), (0, 2), (1, 1), (2, 1)]
state_rows = []
for l, index in states:
    a = jn_zeros(l, index)[-1]
    c = error_coefficient(l, a)
    if l == 0:
        assert abs(c - (a**2 + 1) / 12) < 1e-7
    rel = [level(n, l, index) / a**2 - 1 for n in (80, 160)]
    q = order(rel[0], rel[1], spacing(80), spacing(160))
    measured = -rel[1] / spacing(160)**2
    assert abs(q - 2) < 0.02
    assert abs(measured / c - 1) < 5e-3
    state_rows.append((l, index, a, c, measured, q))

a01 = jn_zeros(0, 1)[0]
exact = a01**2


# ---- Richardson extrapolation and wave-function convergence for l=0
def richardson(n1, n2):
    s1, s2 = spacing(n1)**2, spacing(n2)**2
    return (s1 * level(n2) - s2 * level(n1)) / (s1 - s2)


rich = [richardson(10, 20) - exact, richardson(20, 40) - exact]
rich_order = order(rich[0], rich[1], spacing(10), spacing(20))
assert rich_order > 3.7
wave_err = []
for n in (40, 80):
    _, psi, r = solve_radial(n, spacing(n))
    wave = psi[:, 0] * np.sign(psi[0, 0])
    wave_err.append(np.max(abs(wave - np.sqrt(2) * jv(0, a01 * r)
                               / jv(1, a01))))
wave_order = order(wave_err[0], wave_err[1], spacing(40), spacing(80))
assert abs(wave_order - 2) < 0.1

# ---- probability inside a face changes by the face current (hbar=m=1)
n, inside, time, dt = 60, 25, 0.05, 1e-4
h = spacing(n)
lam, psi, r = solve_radial(n, h, count=2)


def packet(t):
    return psi @ np.exp(-0.5j * lam * t) / np.sqrt(2)


def content(t):
    return np.sum(r[:inside] * h * abs(packet(t)[:inside])**2)


rate = (content(time + dt) - content(time - dt)) / (2 * dt)
w = packet(time)
current = inside * h * np.imag(np.conj(w[inside - 1]) * w[inside]) / h
assert abs(current) > 1e-3 and abs(rate + current) < 1e-5 * abs(current)

# ---- two faulty choices: wall half a cell off; integer grid for sqrt(r) psi
shifted = [solve_radial(n, 1.0 / n)[0][0] / exact - 1 for n in (80, 160)]
shifted_order = order(shifted[0], shifted[1], 1 / 80, 1 / 160)
assert abs(shifted_order - 1) < 0.03


def integer_grid_error(n):
    step = 1.0 / n
    x = np.arange(1, n) * step
    return eigh_tridiagonal(2 / step**2 - 0.25 / x**2,
                            -np.ones(n - 2) / step**2, select='i',
                            select_range=(0, 0))[0][0] / exact - 1


naive = [integer_grid_error(n) for n in (200, 400)]
naive_order = order(naive[0], naive[1], 1 / 200, 1 / 400)
assert 0 < naive_order < 0.3

# ---- silicon wire along [100]; rough typical parameters
radius = 3.0                      # nm
m_t, m_l, m_ox = 0.19, 0.92, 0.5  # free-electron masses
barrier, alpha = 3.1, 0.5         # eV, 1/eV
eps_si, eps_ox = 11.7, 3.9
temperature = 300.0               # K
E0 = (sc.hbar**2 / (2 * m_t * sc.m_e * (radius * 1e-9)**2)) / sc.e * 1e3
kT = sc.k * temperature / sc.e * 1e3
E_exact = E0 * exact
E_next = E0 * jn_zeros(1, 1)[0]**2

target = 0.1                      # meV
n_target = int(np.ceil(np.sqrt(E_exact * (exact + 1) / 12 / target) - 0.5))
err_target = E0 * (level(n_target) - exact)
assert abs(err_target) < 1.02 * target


# ---- anisotropic valleys: Ritz method on the unit disc
def disc_ground(inv_mx, inv_my, degree):
    s, ws = np.polynomial.legendre.leggauss(24)
    rho, phi = (s + 1) / 2, np.arange(48) * 2 * np.pi / 48
    x = np.outer(rho, np.cos(phi)).ravel()
    y = np.outer(rho, np.sin(phi)).ravel()
    wt = np.outer(ws / 2 * rho, np.full(48, 2 * np.pi / 48)).ravel()
    bump = 1 - x**2 - y**2
    f, fx, fy = [], [], []
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            px, py = x**(2 * i), y**(2 * j)
            f.append(bump * px * py)
            fx.append(-2 * x * px * py
                      + bump * 2 * i * x**max(2 * i - 1, 0) * py)
            fy.append(-2 * y * px * py
                      + bump * 2 * j * y**max(2 * j - 1, 0) * px)
    f, fx, fy = map(np.array, (f, fx, fy))
    kinetic = inv_mx * (fx * wt) @ fx.T + inv_my * (fy * wt) @ fy.T
    return eigh(kinetic, (f * wt) @ f.T, eigvals_only=True)[0]


assert abs(disc_ground(1, 1, 5) / exact - 1) < 1e-6
ritz = disc_ground(m_t / m_l, 1, 5)
assert abs(disc_ground(m_t / m_l, 1, 4) / ritz - 1) < 1e-4
assert ritz < exact * (1 + m_t / m_l) / 2
E_four = E0 * ritz
pop_two = 2 * np.sqrt(m_l) * np.exp(-(E_exact - E_four) / kT)
pop_four = 4 * np.sqrt(m_t)
share_two = pop_two / (pop_two + pop_four)

# ---- finite oxide barrier: Bessel matching against the scheme
v0, beta = barrier * 1e3 / E0, m_t / m_ox


def matching(k):
    kap = np.sqrt((v0 - k**2) / beta)
    return k * jv(1, k) * kve(0, kap) - beta * kap * kve(1, kap) * jv(0, k)


k_fin = brentq(matching, 0.1, a01)
fin_err = []
for n in (160, 320):
    h = spacing(n)
    total = int(1.8 / h)
    r, face = (np.arange(total) + 0.5) * h, np.arange(total + 1) * h
    pot = np.where(r > 1, v0, 0.0)
    pot[n] = v0 * (0.5 + h / 8)   # oxide share of the interface ring
    lev = solve_radial(total, h, inv_mass=np.where(face < 1, 1.0, beta),
                       potential=pot)[0][0]
    fin_err.append(lev / k_fin**2 - 1)
fin_order = order(fin_err[0], fin_err[1], spacing(160), spacing(320))
assert abs(fin_err[1]) < 2e-4 and abs(fin_order - 2) < 0.3
E_fin = E0 * k_fin**2

# ---- nonparabolic band: E(1+alpha E) = parabolic level
E_np = 1e3 * (np.sqrt(1 + 4 * alpha * E_exact / 1e3) - 1) / (2 * alpha)


# ---- uniform channel charge: electron energy U(1-r^2/R^2)
def bending(per_cm):
    return sc.e * per_cm * 100 / (4 * np.pi * sc.epsilon_0 * eps_si) * 1e3


zeros = jn_zeros(0, 12)
s, ws = np.polynomial.legendre.leggauss(80)
x, wx = (s + 1) / 2, ws / 2
basis = np.sqrt(2) * jv(0, np.outer(zeros, x)) / jv(1, zeros)[:, None]
charge_rows = []
for per_cm in (1e5, 1e7):
    U = bending(per_cm) / E0
    mat = np.diag(zeros**2) + (basis * (wx * x * U * (1 - x**2))) @ basis.T
    shift = np.linalg.eigvalsh(mat)[0] - exact
    n = 160
    r = (np.arange(n) + 0.5) * spacing(n)
    grid = solve_radial(n, spacing(n), potential=U * (1 - r**2))[0][0]
    assert abs((grid - level(n)) / shift - 1) < 1e-3
    charge_rows.append((per_cm, U * E0, shift * E0))


# ---- image energy of an electron on the axis, thick oxide, no gate metal
def image_amplitude(q):
    return ((eps_si - eps_ox) * kve(0, q) * kve(1, q) * np.exp(-2 * q)
            / (eps_si * ive(1, q) * kve(0, q)
               + eps_ox * ive(0, q) * kve(1, q)))


def axis_potential(eps_out, q=1.0, n=100):
    h = spacing(n)
    total = int(10 / h)
    r, face = (np.arange(total) + 0.5) * h, np.arange(total + 1) * h
    weight = face * np.where(face < 1, eps_si, eps_out)
    eps = np.where(r < 1, eps_si, eps_out)
    eps[n] = eps_si * (0.5 - h / 8) + eps_out * (0.5 + h / 8)
    band = np.zeros((3, total))
    band[1] = (weight[:-1] + weight[1:]) / h + eps * q**2 * r * h
    band[0, 1:] = band[2, :-1] = -weight[1:-1] / h
    source = np.zeros(total)
    source[0] = eps_si
    return solve_banded((1, 1), band, source)[0]


induced = axis_potential(eps_ox) - axis_potential(eps_si)
formula = image_amplitude(1.0) * iv(0, spacing(100) / 2)
assert abs(induced / formula - 1) < 1e-3
assert abs(2 / np.pi * quad(lambda q: kv(0, q), 0, 40)[0] - 1) < 1e-6
E_image = (sc.e / (4 * np.pi * sc.epsilon_0 * eps_si * radius * 1e-9) * 1e3
           / np.pi * quad(image_amplitude, 0, 30, limit=200)[0])

# ---- output
print(f"radius R = {radius:.1f} nm")
print(f"masses m_t, m_l, m_ox = {m_t}, {m_l}, {m_ox} m_e")
print(f"barrier = {barrier} eV, alpha = {alpha} 1/eV")
print(f"permittivities Si, oxide = {eps_si}, {eps_ox}")
print(f"E0 = {E0:.4f} meV")
print(f"first zero of J0 = {a01:.6f}, square = {exact:.6f}")
print(f"exact level l=0 n=1: {E_exact:.4f} meV = {E_exact/1e3:.4f} eV")
print(f"exact level l=1 n=1: {E_next:.3f} meV")
print(f"N=2 by hand: scaled level {two_node:.4f}")
print("l=0 n=1: N, h (nm), E_h (meV), error (meV), order")
previous = None
for n in (10, 20, 40, 80, 160):
    err = E0 * (level(n) - exact)
    text = "-" if previous is None else \
        f"{order(previous[1], err, spacing(previous[0]), spacing(n)):.4f}"
    print(f"{n:4d} {radius*spacing(n):.5f} {E_exact+err:.4f} {err:.4f} {text}")
    previous = (n, err)
print("l, n, zero, c predicted, c measured (N=160), order")
for l, index, a, c, measured, q in state_rows:
    print(f"{l} {index} {a:.5f} {c:.5f} {measured:.5f} {q:.4f}")
print(f"Richardson N=20,40 error = {E0*rich[1]:.2e} meV")
print(f"Richardson order = {rich_order:.3f}")
print(f"wave function max error N=80 (scaled) = {wave_err[1]:.2e}")
print(f"wave function order = {wave_order:.3f}")
print(f"face current = {current:.6f}, content rate = {rate:.6f} (scaled)")
print(f"N for {target} meV: {n_target}, error there {err_target:.4f} meV")
print(f"wall half a cell off, N=80: {100*shifted[0]:.3f} %")
print(f"  its order = {shifted_order:.3f}")
print(f"integer grid, N=200, 400: {100*naive[0]:.2f}, {100*naive[1]:.2f} %")
print(f"  its order = {naive_order:.3f}")
print(f"four other valleys, lowest level = {E_four:.2f} meV")
print(f"kT at {temperature:.0f} K = {kT:.2f} meV")
print(f"share of electrons in two axial valleys (hard wall, lowest subbands only) = {100*share_two:.1f} %")
print(f"finite barrier level = {E_fin:.2f} meV")
print(f"  change = {E_fin-E_exact:.2f} meV")
print(f"  scheme error N=320 = {100*fin_err[1]:.4f} %")
print(f"  scheme order = {fin_order:.3f}")
print(f"nonparabolic level = {E_np:.2f} meV")
for per_cm, U, shift in charge_rows:
    print(f"charge {per_cm:.0e} /cm: U = {U:.2f}, shift = {shift:.2f} meV")
print(f"image energy on axis = {E_image:.1f} meV")
print("OK")
```

Running it gives:

```
radius R = 3.0 nm
masses m_t, m_l, m_ox = 0.19, 0.92, 0.5 m_e
barrier = 3.1 eV, alpha = 0.5 1/eV
permittivities Si, oxide = 11.7, 3.9
E0 = 22.2806 meV
first zero of J0 = 2.404826, square = 5.783186
exact level l=0 n=1: 128.8528 meV = 0.1289 eV
exact level l=1 n=1: 327.123 meV
N=2 by hand: scaled level 5.2831
l=0 n=1: N, h (nm), E_h (meV), error (meV), order
  10 0.28571 128.1939 -0.6590 -
  20 0.14634 128.6796 -0.1732 1.9972
  40 0.07407 128.8084 -0.0444 1.9993
  80 0.03727 128.8416 -0.0112 1.9998
 160 0.01869 128.8500 -0.0028 2.0000
l, n, zero, c predicted, c measured (N=160), order
0 1 2.40483 0.56527 0.56526 2.0000
0 2 5.52008 2.62261 2.62249 1.9998
1 1 3.83171 0.70292 0.70290 1.9999
2 1 5.13562 0.81895 0.81895 2.0000
Richardson N=20,40 error = -2.97e-05 meV
Richardson order = 4.033
wave function max error N=80 (scaled) = 6.82e-05
wave function order = 2.000
face current = -3.019816, content rate = 3.019815 (scaled)
N for 0.1 meV: 27, error there -0.0963 meV
wall half a cell off, N=80: -1.247 %
  its order = 0.998
integer grid, N=200, 400: 18.37, 16.72 %
  its order = 0.136
four other valleys, lowest level = 76.40 meV
kT at 300 K = 25.85 meV
share of electrons in two axial valleys (hard wall, lowest subbands only) = 12.6 %
finite barrier level = 98.88 meV
  change = -29.98 meV
  scheme error N=320 = 0.0108 %
  scheme order = 1.997
nonparabolic level = 121.47 meV
charge 1e+05 /cm: U = 1.23, shift = 0.96 meV
charge 1e+07 /cm: U = 123.07, shift = 95.36 meV
image energy on axis = 28.1 meV
OK
```
